# Hall Factor for Acoustic-Phonon Scattering in a Nondegenerate Parabolic Band: a numerical check

```python
"""
Result under test: the low-field Hall factor is r = <tau^2>/<tau>^2 = 3 pi/8
for nondegenerate carriers in a 3D spherical parabolic band with elastic
acoustic deformation-potential scattering.

Atomic units are used inside the program. mass: band mass; thermal: k_B T;
deformation: deformation potential; stiffness: density times sound speed squared;
tau0: relaxation time at energy k_B T; kappa: k/sqrt(2 mass thermal);
b: tau0*B/mass. R_H = E_y/(j_x B) = r/(density*charge).
Neglected effects are estimated one at a time with rough silicon-like inputs.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
TIME = const.physical_constants["atomic unit of time"][0]
FIELD = const.physical_constants["atomic unit of mag. flux density"][0]
BOHR_A = BOHR / const.angstrom
KB_EV = const.k / const.e
MOBILITY = const.e * BOHR**2 / const.hbar * 1e4
TARGET = 3 * np.pi / 8

# Round model inputs
mass = 0.3
deformation_eV = 9.0
stiffness_eVA3 = 1.0
sound_A_ps = 90.0
temperature = 100.0
density_cm3 = 1e13
field_T = 0.05
permittivity = 12.0
mass_ratio = 5.0
intervalley_eV_A = 8.0
intervalley_phonon_eV = 0.06

thermal = KB_EV * temperature / HARTREE
deformation = deformation_eV / HARTREE
stiffness = stiffness_eVA3 / HARTREE * BOHR_A**3
sound = sound_A_ps / BOHR_A * TIME / 1e-12
density = density_cm3 * (BOHR * 100)**3
k_thermal = np.sqrt(2 * mass * thermal)


def acoustic_rate(energy):
    return (deformation**2 * thermal * (2 * mass)**1.5
            * np.sqrt(energy) / (2 * np.pi * stiffness))


tau0 = 1 / acoustic_rate(thermal)
free_path = np.pi * stiffness / (mass**2 * deformation**2 * thermal)
for multiple in (0.2, 1.0, 4.0):
    speed = np.sqrt(2 * multiple * thermal / mass)
    assert abs(speed / acoustic_rate(multiple * thermal) / free_path - 1) < 1e-12


def golden_rule_sum(k_initial, k_final, matrix_squared):
    """Total and momentum-loss rates from explicit final states in a box."""
    radius = 50.0
    axis = np.arange(-52, 53)
    nx, ny, nz = np.meshgrid(axis, axis, axis, indexing="ij")
    ratio = (nx**2 + ny**2 + nz**2) / radius**2
    selected = abs(ratio - 1) < 0.05
    spacing = k_final / radius
    final = np.stack([nx[selected], ny[selected], nz[selected]], axis=1) * spacing
    direction = np.array([0.3, 0.5, np.sqrt(0.66)])
    transfer = np.linalg.norm(final - k_initial * direction, axis=1)
    volume = (2 * np.pi / spacing)**3
    window = 0.1 * k_final**2 / (2 * mass)
    rates = 2 * np.pi * matrix_squared(transfer) / (volume * window)
    loss = 1 - final @ direction / k_initial
    return rates.sum(), (rates * loss).sum()


# The box sum imposes elasticity through equal initial and final momenta;
# slow sound at fixed stiffness only secures equipartition.
slow_sound = sound / 100
slow_mass_density = stiffness / slow_sound**2


def acoustic_matrix(q):
    omega = slow_sound * q
    return (deformation**2 * q**2 / (2 * slow_mass_density * omega)
            / np.tanh(omega / (2 * thermal)))


box_ratios = []
for multiple in (0.5, 2.0):
    k_value = k_thermal * np.sqrt(multiple)
    total, loss = golden_rule_sum(k_value, k_value, acoustic_matrix)
    closed = acoustic_rate(multiple * thermal)
    box_ratios.append((total / closed, loss / closed))
# Finite shell and lattice counting limit this comparison.
assert np.max(abs(np.array(box_ratios) - 1)) < 5e-3

# Boltzmann solution: differentiate it, then integrate its current in k-space.
kx, ky, kz = sp.symbols("kx ky kz", real=True)
ex, ey, magnetic = sp.symbols("ex ey magnetic", real=True)
test_mass, test_thermal, test_path = sp.Rational(7, 10), sp.Rational(13, 10), 2
charge = -1
k_abs = sp.sqrt(kx**2 + ky**2 + kz**2)
tau_symbol = test_mass * test_path / k_abs
vx, vy = kx / test_mass, ky / test_mass
equilibrium = sp.exp(-k_abs**2 / (2 * test_mass * test_thermal))
s = charge * tau_symbol * magnetic / test_mass
gx, gy = (ex + s * ey) / (1 + s**2), (ey - s * ex) / (1 + s**2)
disturbance = charge * tau_symbol * (vx * gx + vy * gy) * equilibrium / test_thermal
residual = (charge * (ex * sp.diff(equilibrium, kx) + ey * sp.diff(equilibrium, ky))
            + charge * magnetic * (vy * sp.diff(disturbance, kx)
                                   - vx * sp.diff(disturbance, ky))
            + disturbance / tau_symbol)
residual_function = sp.lambdify((kx, ky, kz, ex, ey, magnetic), residual, "numpy")
for point in ((0.4, -0.7, 0.9, 1.2, 0.3, 0.8), (-1.1, 0.2, 0.5, -0.6, 1.0, 2.0)):
    assert abs(residual_function(*point)) < 1e-12

disturbance_function = sp.lambdify((kx, ky, kz, ex, ey, magnetic), disturbance, "numpy")
radial_nodes, radial_weights = np.polynomial.legendre.leggauss(200)
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(8)
test_m, test_t = float(test_mass), float(test_thermal)
radial_max = 9 * np.sqrt(test_m * test_t)
radial = (radial_nodes + 1) * radial_max / 2
radial_weights = radial_weights * radial_max / 2
angles = np.arange(8) * 2 * np.pi / 8
rr, cc, aa = np.meshgrid(radial, cos_nodes, angles, indexing="ij")
volume_weights = (radial_weights[:, None, None] * cos_weights[None, :, None]
                  * (2 * np.pi / 8) * rr**2)
px = rr * np.sqrt(1 - cc**2) * np.cos(aa)
py = rr * np.sqrt(1 - cc**2) * np.sin(aa)
pz = rr * cc
test_density = np.sum(volume_weights * np.exp(-rr**2 / (2 * test_m * test_t)))
test_field = 1e-3
conductivity = np.zeros((2, 2))
for column, electric in enumerate(((1.0, 0.0), (0.0, 1.0))):
    g_value = disturbance_function(px, py, pz, *electric, test_field)
    conductivity[0, column] = charge * np.sum(volume_weights * px * g_value) / test_m
    conductivity[1, column] = charge * np.sum(volume_weights * py * g_value) / test_m
resistivity = np.linalg.inv(conductivity)
r_kspace = resistivity[1, 0] / test_field * test_density * charge
test_tau0 = test_path / np.sqrt(2 * test_t / test_m)
mobility_kspace = conductivity[0, 0] / test_density
assert abs(r_kspace - TARGET) < 1e-4
assert abs(mobility_kspace / (4 * test_tau0 / (3 * np.sqrt(np.pi) * test_m)) - 1) < 1e-4

# Energy averages on a midpoint grid
step = 12 / 60000
kappa = (np.arange(60000) + 0.5) * step
boltzmann_weight = kappa**4 * np.exp(-kappa**2)


def moments(rate, weight=boltzmann_weight):
    norm = weight.sum()
    return (weight / rate).sum() / norm, (weight / rate**2).sum() / norm


def hall_factor(rate, weight=boltzmann_weight):
    first, second = moments(rate, weight)
    return second / first**2


first_moment, second_moment = moments(kappa)
assert abs(first_moment - 4 / (3 * np.sqrt(np.pi))) < 1e-7
assert abs(second_moment - 2 / 3) < 1e-7
r_low = second_moment / first_moment**2
assert abs(r_low - TARGET) < 1e-6


def finite_field_factor(b):
    breaks = sorted({p for p in (b, 10 * b, 1.0) if p < 12})
    norm = 3 * np.sqrt(np.pi) / 8
    values = []
    for power in (5, 4):
        value = quad(lambda z: z**power / (z*z + b*b) * np.exp(-z*z), 0, 12,
                     points=breaks, epsabs=1e-14, epsrel=1e-12, limit=400)[0]
        values.append(value / norm)
    return values[1] / (values[0]**2 + b**2 * values[1]**2)


small_b = 1e-3
quadratic = (1 - finite_field_factor(small_b) / TARGET) / small_b**2
assert abs(quadratic / (np.pi / 4) - 1) < 0.01
small_b = 3e-3
cubic = (finite_field_factor(small_b) / TARGET - 1
         + np.pi * small_b**2 / 4) / small_b**3
# The next term is of order b^4 log(b), a few percent of the cubic term here.
assert abs(cubic / (2 * np.sqrt(np.pi)) - 1) < 0.05
r_high = finite_field_factor(200.0)
assert abs(r_high - 1) < 1e-3


def inelastic_solution(alpha, count=500):
    """Linear collision equation with absorption, emission and Bose factors.
    alpha = sound*sqrt(2*mass/thermal); unknown is the scaled vector free path."""
    width = 6 / count
    z = (np.arange(count) + 0.5) * width
    matrix = np.zeros((count, count))
    nodes, weights = np.polynomial.legendre.leggauss(40)
    rows = np.arange(count)[:, None] * np.ones((1, 40), dtype=int)
    rows = rows.astype(int)
    for sign in (1, -1):
        low = np.maximum(0, alpha - 2 * z) if sign == 1 else np.zeros(count)
        high = np.maximum(low, 2 * z + sign * alpha)
        half = (high - low)[:, None] / 2
        q = np.maximum(low[:, None] + half * (nodes + 1), 1e-12)
        occupation = 1 / np.expm1(alpha * q) + (sign == -1)
        strength = alpha * q**2 * occupation * half * weights / (4 * z[:, None])
        cosine_q = (alpha - sign * q) / (2 * z[:, None])
        z_final = np.sqrt(np.maximum(z[:, None]**2 + sign * alpha * q, 1e-24))
        cosine_q = cosine_q if sign == 1 else (alpha + q) / (2 * z[:, None])
        cosine = (z[:, None] + sign * q * cosine_q) / z_final
        position = np.clip(z_final / width - 0.5, 0, count - 1)
        left = np.minimum(position.astype(int), count - 2)
        fraction = position - left
        np.add.at(matrix, (rows, left), -strength * cosine * (1 - fraction))
        np.add.at(matrix, (rows, left + 1), -strength * cosine * fraction)
        matrix[np.arange(count), np.arange(count)] += strength.sum(axis=1)
    path = np.linalg.solve(matrix, z)
    second_path = np.linalg.solve(matrix, path)
    weight = z**4 * np.exp(-z**2)
    weight /= weight.sum()
    mean = np.sum(weight * path / z)
    square = np.sum(weight * (path / z)**2)
    repeated = np.sum(weight * second_path / z)
    return repeated / mean**2, mean / first_moment, square / repeated


alpha = sound * np.sqrt(2 * mass / thermal)
r_slow, mobility_slow, symmetry_slow = inelastic_solution(0.02)
r_inelastic, mobility_inelastic, symmetry = inelastic_solution(alpha)
r_coarse = inelastic_solution(alpha, 250)[0]
assert abs(r_slow - TARGET) < 3e-3
assert abs(mobility_slow - 1) < 3e-3
assert abs(symmetry - 1) < 3e-3 and abs(symmetry_slow - 1) < 3e-3
assert abs(r_inelastic - r_coarse) < 2e-3

# Fermi statistics
band_density = 2 * (mass * thermal / (2 * np.pi))**1.5


def fermi_density(eta):
    occupied = 1 / (np.exp(np.clip(kappa**2 - eta, -600, 600)) + 1)
    return np.sum(2 * kappa**2 * occupied) * step / (np.sqrt(np.pi) / 2)


def fermi_factor(eta):
    weight = kappa**4 / (4 * np.cosh((kappa**2 - eta) / 2)**2)
    return hall_factor(kappa, weight)


eta = brentq(lambda y: fermi_density(y) / (density / band_density) - 1, -30, 5)
r_fermi = fermi_factor(eta)
assert abs(fermi_factor(100.0) - 1) < 2e-3

# Ionized impurities: screened Born scattering
screening_squared = 4 * np.pi * density / (permittivity * thermal)


def impurity_rate(k):
    gamma = 4 * k**2 / screening_squared
    return (2 * np.pi * density * mass / (permittivity**2 * k**3)
            * (np.log1p(gamma) - gamma / (1 + gamma)))


def impurity_integrand(y):
    # y = log(1-cos(angle)) resolves the forward peak
    u = np.exp(y)
    amplitude = 2 * mass / (permittivity * (2*k_thermal**2*u + screening_squared))
    return 2 * np.pi * u**2 * amplitude**2


direct_impurity = (density * k_thermal / mass
                   * quad(impurity_integrand, -35, np.log(2), limit=300)[0])
assert abs(direct_impurity / impurity_rate(k_thermal) - 1) < 1e-6
r_impurity = hall_factor(kappa + tau0 * impurity_rate(k_thermal * kappa))

# Ellipsoidal valleys along three axes


def valley_factor(ratio):
    z = (np.arange(800) + 0.5) * 6 / 800
    weight = z**4 * np.exp(-z**2)
    weight /= weight.sum()
    small_field, sigma = 1e-4, np.zeros((3, 3))
    for long_axis in range(3):
        masses = np.ones(3)
        masses[long_axis] = ratio
        force = z[:, None, None] * np.diag(masses)
        force[:, 0, 1] -= small_field
        force[:, 1, 0] += small_field
        sigma += np.einsum("i,ijk->jk", weight, np.linalg.inv(force)) / 3
    return np.linalg.inv(sigma)[1, 0] / small_field


r_valley = valley_factor(mass_ratio)
mass_factor = 3 * mass_ratio * (mass_ratio + 2) / (2 * mass_ratio + 1)**2
assert abs(valley_factor(1.0) - TARGET) < 1e-4
assert abs(r_valley / (TARGET * mass_factor) - 1) < 1e-4

# Intervalley phonons: isotropic golden-rule rate into one final valley,
# relative to acoustic tau0
coupling = intervalley_eV_A / HARTREE * BOHR_A
phonon = intervalley_phonon_eV / HARTREE
mass_density = stiffness / sound**2


def intervalley_rate(x, heat):
    omega = phonon / heat
    occupation = 1 / np.expm1(omega)
    prefactor = (coupling**2 / (2 * mass_density * phonon)
                 / (deformation**2 * heat / stiffness))
    return prefactor * (occupation * np.sqrt(x + omega)
                        + (occupation + 1) * np.sqrt(np.maximum(x - omega, 0)))


test_x, omega_x = 10.0, phonon / thermal
box_intervalley = 0.0
for sign in (1, -1):
    occupation = 1 / np.expm1(omega_x) + (sign == -1)
    squared = coupling**2 * occupation / (2 * mass_density * phonon)
    box_intervalley += golden_rule_sum(
        k_thermal * np.sqrt(test_x), k_thermal * np.sqrt(test_x + sign * omega_x),
        lambda q: squared * np.ones_like(q))[0]
assert abs(box_intervalley * tau0 / intervalley_rate(test_x, thermal) - 1) < 5e-3
r_intervalley = hall_factor(kappa + intervalley_rate(kappa**2, thermal))
r_intervalley_300 = hall_factor(kappa + intervalley_rate(kappa**2, 3 * thermal))

# Worked example
mobility_au = first_moment * tau0 / mass
mobility = mobility_au * MOBILITY
b_example = tau0 * field_T / FIELD / mass
r_field = finite_field_factor(b_example)
hall_coefficient = -r_low / (density_cm3 * const.e)

print(f"Band mass: {mass:.2f} electron masses")
print(f"Deformation potential: {deformation_eV:.1f} eV")
print(f"Elastic stiffness: {stiffness_eVA3:.1f} eV/angstrom^3")
print(f"Sound speed: {sound_A_ps:.0f} angstrom/ps")
print(f"Temperature: {temperature:.0f} K")
print(f"Carrier density: {density_cm3:.1e} cm^-3")
print(f"Magnetic field: {field_T:.3f} T")
print(f"Thermal energy: {thermal * HARTREE:.6f} eV")
print(f"Relaxation time at thermal energy: {tau0 * TIME * 1e12:.3f} ps")
print(f"Mean free path: {free_path * BOHR_A:.0f} angstrom")
print(f"<tau>/tau0: {first_moment:.6f} (dimensionless)")
print(f"<tau^2>/tau0^2: {second_moment:.6f} (dimensionless)")
print(f"Hall factor from energy averages: {r_low:.6f} (dimensionless)")
print(f"3 pi/8: {TARGET:.6f} (dimensionless)")
print(f"Hall factor from k-space current: {r_kspace:.6f} (dimensionless)")
print(f"Box/closed total rate at 0.5 kT: {box_ratios[0][0]:.5f} (ratio)")
print(f"Box/closed momentum rate at 0.5 kT: {box_ratios[0][1]:.5f} (ratio)")
print(f"Hall factor, collision equation, slow sound: {r_slow:.5f} (dimensionless)")
print(f"Drift mobility: {mobility:.0f} cm^2/Vs")
print(f"Hall mobility: {r_low * mobility:.0f} cm^2/Vs")
print(f"Electron Hall coefficient: {hall_coefficient:.4e} cm^3/C")
print(f"Density inferred with r=1: {density_cm3 / r_low:.4e} cm^-3")
print(f"Density error with r=1: {100 * (1 / r_low - 1):.2f} percent")
print(f"Drift mobility times field: {mobility_au * field_T / FIELD:.5f} (dimensionless)")
print(f"b=tau0*B/mass: {b_example:.5f} (dimensionless)")
print(f"Hall factor at example field: {r_field:.5f} (dimensionless)")
print(f"Finite-field change: {100 * (r_field / r_low - 1):.3f} percent")
print(f"Hall factor at b=200: {r_high:.6f} (dimensionless)")
print(f"Inelasticity parameter alpha: {alpha:.4f} (dimensionless)")
print(f"Hall factor with inelastic phonons: {r_inelastic:.4f} (dimensionless)")
print(f"Inelastic/elastic drift mobility: {mobility_inelastic:.4f} (ratio)")
print(f"Density/effective band density: {density / band_density:.3e} (ratio)")
print(f"Fermi-statistics change in r: {100 * (r_fermi / r_low - 1):.2e} percent")
print(f"Relative permittivity used: {permittivity:.1f} (dimensionless)")
print(f"Hall factor with ionized impurities, Born approximation: {r_impurity:.4f} (dimensionless)")
print(f"Rough valley mass ratio: {mass_ratio:.1f} (dimensionless)")
print(f"Mass-anisotropy multiplier: {mass_factor:.4f} (dimensionless)")
print(f"Hall factor with ellipsoidal valleys: {r_valley:.4f} (dimensionless)")
print(f"Rough intervalley coupling: {intervalley_eV_A:.1f} eV/angstrom")
print(f"Rough intervalley phonon energy: {intervalley_phonon_eV:.3f} eV")
print(f"Hall factor with intervalley, one final valley, 100 K: {r_intervalley:.4f} (dimensionless)")
print(f"Hall factor with intervalley, one final valley, 300 K: {r_intervalley_300:.4f} (dimensionless)")
print("PASS")
```

It prints:

```
Band mass: 0.30 electron masses
Deformation potential: 9.0 eV
Elastic stiffness: 1.0 eV/angstrom^3
Sound speed: 90 angstrom/ps
Temperature: 100 K
Carrier density: 1.0e+13 cm^-3
Magnetic field: 0.050 T
Thermal energy: 0.008617 eV
Relaxation time at thermal energy: 2.889 ps
Mean free path: 2904 angstrom
<tau>/tau0: 0.752253 (dimensionless)
<tau^2>/tau0^2: 0.666667 (dimensionless)
Hall factor from energy averages: 1.178097 (dimensionless)
3 pi/8: 1.178097 (dimensionless)
Hall factor from k-space current: 1.178095 (dimensionless)
Box/closed total rate at 0.5 kT: 0.99774 (ratio)
Box/closed momentum rate at 0.5 kT: 0.99774 (ratio)
Hall factor, collision equation, slow sound: 1.17797 (dimensionless)
Drift mobility: 12740 cm^2/Vs
Hall mobility: 15009 cm^2/Vs
Electron Hall coefficient: -7.3531e+05 cm^3/C
Density inferred with r=1: 8.4883e+12 cm^-3
Density error with r=1: -15.12 percent
Drift mobility times field: 0.06370 (dimensionless)
b=tau0*B/mass: 0.08468 (dimensionless)
Hall factor at example field: 1.17331 (dimensionless)
Finite-field change: -0.407 percent
Hall factor at b=200: 1.000006 (dimensionless)
Inelasticity parameter alpha: 0.1791 (dimensionless)
Hall factor with inelastic phonons: 1.1724 (dimensionless)
Inelastic/elastic drift mobility: 1.0209 (ratio)
Density/effective band density: 1.260e-05 (ratio)
Fermi-statistics change in r: -7.64e-05 percent
Relative permittivity used: 12.0 (dimensionless)
Hall factor with ionized impurities, Born approximation: 1.1344 (dimensionless)
Rough valley mass ratio: 5.0 (dimensionless)
Mass-anisotropy multiplier: 0.8678 (dimensionless)
Hall factor with ellipsoidal valleys: 1.0223 (dimensionless)
Rough intervalley coupling: 8.0 eV/angstrom
Rough intervalley phonon energy: 0.060 eV
Hall factor with intervalley, one final valley, 100 K: 1.1800 (dimensionless)
Hall factor with intervalley, one final valley, 300 K: 1.2498 (dimensionless)
PASS
```
